\section*{Why barrier mass does not change a square well's bound-state count}

\section{From equal masses to a mass step}

\subsection*{A number that does not move}

An electron is confined in a layer 12 nm wide by barriers 240 meV high. Its mass in the layer is 0.067 free-electron masses. The table gives its bound levels, measured from the bottom of the well, for five values of the mass in the barriers. Width, height and well mass are held fixed. The levels were found by diagonalizing the Hamiltonian derived below on a mesh of 0.05 nm, with 80 nm of barrier on each side. The mesh error is about 0.03 meV at most, which can change the last digit shown by one.

\begin{center}
\begin{tabular}{cccc}
barrier mass ($m_e$) & $E_0$ (meV) & $E_1$ (meV) & $E_2$ (meV)\\
0.02 & 29.6 & 112.4 & 215.5\\
0.05 & 25.9 & 99.7 & 204.0\\
0.09 & 23.1 & 91.3 & 196.5\\
0.20 & 19.1 & 80.3 & 187.0\\
1.00 & 11.6 & 62.2 & 172.3
\end{tabular}
\end{center}

The barrier mass grows fiftyfold. The lowest level falls by more than half and the highest by 43 meV, yet there are three levels in every row. The well mass behaves differently. With the barrier mass held at 0.09, well masses of 0.030, 0.067 and 0.200 give two, three and five levels. Both masses enter the Schr\"odinger equation, and both move the energies. Why does one of them drop out of the count?

\subsection*{The simple case: one mass everywhere}

Let the mass be $m$ throughout. The potential is $V=0$ for $|z|<L/2$ and $V=V_0>0$ outside, with barriers that extend to infinity. The electron has no motion in the plane of the layer; this is what zone centre means here. For $0<E<V_0$ define
\begin{equation}
k=\frac{\sqrt{2mE}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m(V_0-E)}}{\hbar}.
\end{equation}
Inside the well $\psi''=-k^2\psi$, and outside $\psi''=\kappa^2\psi$. A normalizable state must decay as $e^{-\kappa|z|}$ on both sides.

Such a state has definite parity. The decaying solution on the right is fixed up to a constant factor, and it fixes $\psi$ everywhere else, so there is at most one independent state at each energy. Since $V(z)=V(-z)$, the function $\psi(-z)$ is also a solution at that energy. It must therefore be a multiple of $\psi(z)$, and reflecting twice shows that the multiple is $+1$ or $-1$.

An even state is $A\cos kz$ in the well and $Be^{-\kappa(z-L/2)}$ to its right. Continuity of $\psi$ and $\psi'$ at $z=L/2$ gives
\begin{equation}
A\cos\frac{kL}{2}=B,\qquad -kA\sin\frac{kL}{2}=-\kappa B .
\end{equation}
Here $B$ cannot vanish, for then the sine and cosine of one angle would both be zero. Dividing the second equation by the first gives $\tan(kL/2)=\kappa/k$. An odd state, $A\sin kz$, gives $-\cot(kL/2)=\kappa/k$ in the same way.

Now use the dimensionless quantities
\begin{equation}
u=\frac{kL}{2},\qquad u_0=\frac{L\sqrt{2mV_0}}{2\hbar}.
\end{equation}
Since $k^2+\kappa^2=2mV_0/\hbar^2$, we have $\kappa L/2=\sqrt{u_0^2-u^2}$. The numbers $u$ and $\sqrt{u_0^2-u^2}$ are the legs of a right triangle with hypotenuse $u_0$, so
\begin{equation}
\arctan\frac{\kappa}{k}=\arccos\frac{u}{u_0}.
\end{equation}
The even condition says that $u$ equals this angle plus a multiple of $\pi$. Because $-\cot u=\tan(u-\pi/2)$, the odd condition says the same of $u-\pi/2$. Both are contained in
\begin{equation}
u-\arccos\frac{u}{u_0}=\frac{n\pi}{2},
\label{eq:equal}
\end{equation}
with even integers $n$ for even states and odd integers for odd states.

As $u$ runs from $0$ to $u_0$, the arccosine falls from $\pi/2$ to $0$. The left side therefore rises steadily from $-\pi/2$ to $u_0$. It passes once through each value $n\pi/2$ with $n\ge0$ that lies below $u_0$. The number of states is the number of integers $n\geq 0$ with $n<2u_0/\pi$.

Two limits show that this is sensible. If $V_0\to\infty$ at fixed $u$, the arccosine tends to $\pi/2$, so $u=(n+1)\pi/2$ and $kL=(n+1)\pi$: a whole number of half-waves fits between hard walls. If $V_0\to0$, then $u_0\to0$ and only $n=0$ satisfies the condition, so one state survives in a well of any positive depth.

This case cannot tell us which mass controls the count, because there is only one. We must let the masses differ, and for that we need to know what happens to $\psi$ where the mass jumps.

\subsection*{What is continuous at a mass step}

Let the mass be $m_w$ in the well and $m_b$ in the barriers, both positive and independent of energy. The product $p^2/2m$ is ambiguous when $m$ depends on position. Several Hermitian orderings exist; we take the one in common use,
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac{1}{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi ,
\label{eq:ham}
\end{equation}
with no additional potential located at the interface. This is the model; everything below refers to it.

The kinetic energy is $\int(\hbar^2/2m)|\psi'|^2dz$. A jump in $\psi$ would make it infinite, so $\psi$ is continuous. Now integrate Eq.~(\ref{eq:ham}) over a short interval from $z_0-\epsilon$ to $z_0+\epsilon$ around an interface:
\begin{equation}
-\frac{\hbar^2}{2}\left[\frac{\psi'}{m}\right]_{z_0-\epsilon}^{z_0+\epsilon}
=\int_{z_0-\epsilon}^{z_0+\epsilon}(E-V)\psi\,dz .
\end{equation}
The integrand is bounded, so the right side vanishes as $\epsilon\to0$. Hence $\psi'/m$ is continuous, while $\psi'$ itself jumps by the ratio of the masses.

These two conditions conserve current. The current
\begin{equation}
j=\hbar\,\mathrm{Im}\left(\psi^*\frac{\psi'}{m}\right)
\end{equation}
is built from the two continuous quantities, so it has the same value on both sides.

It is useful to see what goes wrong if $\psi'$ is kept continuous instead. Send a wave of unit amplitude from the well material toward a single barrier step at an energy above $V_0$. Let $k$ and $p$ be its wave numbers before and after the step, and $R$ and $T$ the reflected and transmitted amplitudes. Continuity of $\psi$ and $\psi'$ requires $1+R=T$ and $k(1-R)=pT$, so
\begin{equation}
R=\frac{k-p}{k+p},\qquad T=\frac{2k}{k+p}.
\end{equation}
The incident flux is proportional to $k/m_w$ and the transmitted flux to $pT^2/m_b$. Relative to the incident flux, the outgoing total is
\begin{align}
R^2+\frac{p\,m_w}{k\,m_b}T^2
&=\frac{(k-p)^2+4kp\,m_w/m_b}{(k+p)^2}\nonumber\\
&=1-\frac{4kp}{(k+p)^2}\left(1-\frac{m_w}{m_b}\right),
\end{align}
where the last line uses $(k-p)^2=(k+p)^2-4kp$. At 300 meV, with masses 0.067 and 0.09 and a step of 240 meV, the total is 0.770: 23\% of the incident particles have disappeared.

With $\psi'/m$ continuous, the second condition becomes $a(1-R)=bT$, where $a=k/m_w$ and $b=p/m_b$. Then $R=(a-b)/(a+b)$ and $T=2a/(a+b)$, and the outgoing total is
\begin{equation}
R^2+\frac{b}{a}T^2=\frac{(a-b)^2+4ab}{(a+b)^2}=1 .
\end{equation}

\subsection*{Where bound energies can lie}

Before counting, we must know that no bound state lies outside the range $0<E<V_0$. Multiply Eq.~(\ref{eq:ham}) by $\psi^*$ and integrate over all $z$. In the kinetic term, integrate by parts separately in the three regions. The boundary terms at the interfaces cancel because $\psi^*\psi'/m$ is continuous, and those at infinity vanish because a bound state decays. For a normalized state this leaves
\begin{equation}
E=\int\left(\frac{\hbar^2}{2m}|\psi'|^2+V|\psi|^2\right)dz .
\end{equation}
Both terms are non-negative. Their sum could vanish only if $\psi$ were constant everywhere and zero in the barriers, hence zero throughout. So $E>0$.

If $E>V_0$, the solutions in the barriers are sinusoidal; if $E=V_0$, they are straight lines. None is square-integrable over an infinite barrier except $\psi=0$. But if $\psi$ and $\psi'/m$ vanish at the edge of the well, they vanish inside it too. So $E<V_0$.

\subsection*{The general phase equation}

The wave numbers are now
\begin{equation}
k=\frac{\sqrt{2m_wE}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m_b(V_0-E)}}{\hbar},
\end{equation}
each with the mass of its own region. The parity argument is unchanged. For an even state the matching conditions at $z=L/2$ are
\begin{equation}
A\cos u=B,\qquad -\frac{k}{m_w}A\sin u=-\frac{\kappa}{m_b}B ,
\end{equation}
and division gives
\begin{equation}
\tan u=\frac{m_w\kappa}{m_bk}.
\end{equation}
For an odd state, $A\sin u=B$ and $(k/m_w)A\cos u=-(\kappa/m_b)B$, so $-\cot u$ equals the same right side.

We now express that right side through $u$. Define $u_0$ with the well mass and introduce a mass ratio:
\begin{equation}
u_0=\frac{L\sqrt{2m_wV_0}}{2\hbar},\qquad r=\sqrt{\frac{m_w}{m_b}} .
\end{equation}
Since $E/V_0=u^2/u_0^2$,
\begin{equation}
\frac{\kappa}{k}=\sqrt{\frac{m_b}{m_w}}\sqrt{\frac{V_0-E}{E}}
=\frac1r\,\frac{\sqrt{u_0^2-u^2}}{u}.
\end{equation}
Multiplication by $m_w/m_b=r^2$ turns the factor $1/r$ into $r$. Even and odd states are then joined as before:
\begin{equation}
F(u)\equiv u-\arctan\left(\frac{r\sqrt{u_0^2-u^2}}{u}\right)=\frac{n\pi}{2}.
\label{eq:phase}
\end{equation}
The parity of the state is that of $n$. For $r=1$ this is Eq.~(\ref{eq:equal}).

\subsection*{The count}

The barrier mass enters Eq.~(\ref{eq:phase}) through $r$ alone. As $u$ increases from $0$ to $u_0$, the square root falls and the denominator grows. The argument of the arctangent therefore falls from infinity to zero, for any positive $r$. Consequently $F$ is continuous and strictly increasing, with end values
\begin{equation}
F(0^+)=-\frac{\pi}{2},\qquad F(u_0)=u_0 .
\end{equation}
Neither end value contains $r$. A change of barrier mass bends the curve of $F$ between two fixed ends.

The value $-\pi/2$, which would belong to $n=-1$, is approached only at $u=0$, where $E=0$ and no state exists. More negative $n$ are out of reach. Each $n\ge0$ with $n\pi/2<u_0$ gives one root, because $F$ is continuous and strictly increasing. An $n$ with $n\pi/2\ge u_0$ gives none below $u_0$. Thus $N$ is the number of non-negative integers smaller than $2u_0/\pi$, which is
\begin{equation}
N=\left\lceil\frac{2u_0}{\pi}\right\rceil
=\left\lceil\frac{L\sqrt{2m_wV_0}}{\pi\hbar}\right\rceil ,
\label{eq:count}
\end{equation}
where the brackets mean rounding up to the nearest integer. This proves the claim: $N$ contains $m_w$ and not $m_b$. If $2u_0/\pi$ is itself an integer, the next solution sits at $E=V_0$; it is not normalizable, and Eq.~(\ref{eq:count}) rightly omits it.

For the well of the table, $\hbar^2/2m_e=0.0381$ eV\,nm$^2$, so the wave number at the barrier edge is $\sqrt{0.067\times0.240/0.0381}=0.650$ nm$^{-1}$. Then $2u_0/\pi=0.650\times12/\pi=2.48$, and $N=3$.

\section{What the barrier mass changes, and where the count fails}

\subsection*{Symbols and results in hand}

The well has width $L$, depth $V_0$ and mass $m_w$; the barriers have mass $m_b$. With $k=\sqrt{2m_wE}/\hbar$ we set $u=kL/2$, $u_0=L\sqrt{2m_wV_0}/2\hbar$ and $r=\sqrt{m_w/m_b}$. Continuity of $\psi$ and $\psi'/m$ leads to $F(u)=n\pi/2$ with $F(u)=u-\arctan(r\sqrt{u_0^2-u^2}/u)$. This function rises from $-\pi/2$ to $u_0$ whatever $r$ is, and there is one state for each integer $n\ge0$ below $2u_0/\pi$.

\subsection*{Each level has its own window}

For $0<u<u_0$ the arctangent lies between $0$ and $\pi/2$, so the level with index $n$ obeys
\begin{equation}
\frac{n\pi}{2}<u<\frac{(n+1)\pi}{2},\qquad u<u_0 .
\end{equation}
No barrier mass can move it out of this window. For the 12 nm well $u_0=3.898$. Since $E=V_0u^2/u_0^2$, the windows meet at $240\,(\pi/2)^2/3.898^2=39.0$ meV and at four times that, 155.9 meV. Every column of the opening table stays within its window.

Inside the window the level falls as $m_b$ grows. To see this, raise $r$ at fixed $u$: the arctangent grows and $F$ drops below $n\pi/2$. Since $F$ increases with $u$, the root must move up. A larger $r$ means a smaller $m_b$, so light barriers raise the level and heavy barriers lower it.

The two extremes show how. The slope at the well edge is set by $\kappa/m_b$, which varies as $1/\sqrt{m_b}$ at fixed energy. For very light barriers this ratio is large at any fixed energy below $V_0$ and forces $\psi$ nearly to zero at the edge, as a hard wall does. Then $u\to(n+1)\pi/2$, provided this lies below $u_0$. If it lies above, the level rises towards the top of the well instead, $u\to u_0$; there $\kappa$ shrinks along with $m_b$, the ratio stays finite, and $\psi$ does not vanish at the edge. For very heavy barriers the tail is short, but $\kappa/m_b$ tends to zero, so $\psi$ meets the edge with a flat slope and $u\to n\pi/2$.

\subsection*{How a state enters}

Let the well widen at fixed depth. A new state appears when $u_0$ passes $n\pi/2$, at the width
\begin{equation}
L_n=\frac{n\pi\hbar}{\sqrt{2m_wV_0}} .
\end{equation}
For our parameters $L_1=4.84$ nm, $L_2=9.67$ nm and $L_3=14.51$ nm. At the moment of entry $E=V_0$ and $\kappa=0$. The wave function is then flat in the barriers, and a flat function has $\psi'/m=0$ for every finite mass. The condition handed to the well is zero slope at both edges, so the well must hold a whole number of half-waves at energy $V_0$. That requirement involves only the well's own mass and width. The monotonic $F$ supplies the rest of the proof: a state that has entered does not leave when $m_b$ is changed.

How firmly is a new state held? Put $\delta=u_0-n\pi/2$ and $s=\sqrt{u_0^2-u^2}$, so that the binding energy is
\begin{equation}
V_0-E=V_0\frac{s^2}{u_0^2}.
\end{equation}
For $s\ll u_0$ and $rs\ll u_0$ we may expand
\begin{equation}
u\simeq u_0-\frac{s^2}{2u_0},\qquad
\arctan\frac{rs}{u}\simeq\frac{rs}{u_0}.
\end{equation}
Substitution in $F(u)=n\pi/2$ gives
\begin{equation}
\delta=\frac{rs}{u_0}+\frac{s^2}{2u_0},
\qquad
s=-r+\sqrt{r^2+2u_0\delta}.
\label{eq:s}
\end{equation}
If $2u_0\delta\ll r^2$, the square root is $r+u_0\delta/r$ to leading order, so $s\simeq u_0\delta/r$ and
\begin{equation}
V_0-E\simeq V_0\,\delta^2\,\frac{m_b}{m_w}.
\label{eq:law}
\end{equation}
A light barrier makes a new state weakly bound, but it does not make the binding zero or negative.

A well of 10 nm is just past $L_2$. Here $2u_0/\pi=2.068$, so $N=3$, and $\delta=0.107$. With $m_b=0.09\,m_e$, Eq.~(\ref{eq:law}) gives $240\times0.1067^2\times0.09/0.067=3.67$ meV. The numerical root of the phase equation gives 2.56 meV, so the leading law is 43\% too high relative to the root. The reason is that $2u_0\delta=0.69$ is not small beside $r^2=0.74$. The fuller expression (\ref{eq:s}), with $u_0=3.248$ and $r=0.863$, gives $s=0.336$ and a binding of $240\times0.336^2/3.248^2=2.57$ meV.

\subsection*{Is current conservation responsible?}

Suppose we had wrongly kept $\psi'$ continuous while leaving the masses different. The matching conditions would contain $\kappa/k$ in place of $m_w\kappa/m_bk$. In terms of $u$, the factor $r$ in the phase equation would become $1/r$. The function would still rise from $-\pi/2$ to $u_0$, and the count would be the same.

Current conservation is therefore needed for the right energies and for a consistent model, but the count does not single it out. The energies do notice. At $L=12$ nm and $m_b=0.09\,m_e$ the wrong rule gives 25.9, 99.7 and 204.1 meV instead of 23.1, 91.3 and 196.5 meV. These wrong levels nearly coincide with the row for 0.05 in the opening table. That follows from the exchange of $r$ for $1/r$: the wrong rule with mass $m_b$ gives the levels of the right rule with mass $m_w^2/m_b$, here $0.067^2/0.09=0.0499$.

\subsection*{Unequal barriers}

Now let the left barrier have height $V_L$ and mass $m_L$, and the right barrier $V_R\le V_L$ and $m_R$. Parity is lost, so measure $z$ from the left edge and write $\psi=A\cos(kz-\varphi_L)$ in the well. Its logarithmic slope $\psi'/\psi$ is $k\tan\varphi_L$ at $z=0$ and $-k\tan(kL-\varphi_L)$ at $z=L$. The tails demand $m_w\kappa_L/m_L$ and $-m_w\kappa_R/m_R$ there. Hence
\begin{equation}
\tan\varphi_{L,R}=\frac{m_w\kappa_{L,R}}{m_{L,R}\,k},\qquad
kL-\varphi_L-\varphi_R=n\pi ,
\label{eq:asym}
\end{equation}
with both angles between $0$ and $\pi/2$. Each angle falls as $E$ rises, so the left side of the second equation again increases, starting from $-\pi$ at $E=0$.

Bound states end at the lower edge, $E=V_R$. There $\varphi_R=0$, but $\varphi_L$ need not vanish. With $k_R=\sqrt{2m_wV_R}/\hbar$, the count is the number of integers $n\ge0$ for which
\begin{equation}
n\pi<k_RL-\arctan\sqrt{\frac{m_w(V_L-V_R)}{m_LV_R}} .
\end{equation}
If the heights are equal, the arctangent is zero and both barrier masses drop out, even if they differ from each other. If the heights differ, the mass of the higher barrier matters and that of the lower one does not. The reason is that at threshold the wave function is flat in the lower barrier but still decays in the higher one.

Take $V_L=480$ meV, $V_R=240$ meV and $L=10.8$ nm, with $m_w$ unchanged, so $k_RL=7.02$. For $m_L=0.02\,m_e$ the arctangent is 1.07 and the right side is 5.95, below $2\pi=6.28$: two states. For $m_L=0.50\,m_e$ it is 0.35 and the right side is 6.67: three states. In the limit $V_L\to\infty$ the arctangent becomes $\pi/2$ for any $m_L$, and a shallow well may then have no bound state.

\subsection*{Away from the zone centre}

Return to equal barriers and give the electron a conserved in-plane wave number $q$. Its in-plane kinetic energy is $\hbar^2q^2/2m_w$ in the well and $\hbar^2q^2/2m_b$ in the barriers, for isotropic masses. These terms shift the two band edges by different amounts. The depth seen by the motion along $z$ is
\begin{equation}
V_q=V_0-\frac{\hbar^2q^2}{2}\left(\frac1{m_w}-\frac1{m_b}\right)
=V_0-E_\parallel\left(1-\frac{m_w}{m_b}\right),
\end{equation}
where $E_\parallel=\hbar^2q^2/2m_w$. The counting argument holds with $V_q$ in place of $V_0$ as long as $V_q>0$, and $V_q$ contains the barrier mass.

The 10 nm well loses its third state when $V_q$ falls to the depth for which $2u_0/\pi=2$, which is 224.5 meV. With $m_b=0.09\,m_e$ this happens at
\begin{equation}
E_\parallel=\frac{240-224.5}{1-0.067/0.09}\ \mathrm{meV}\simeq61\ \mathrm{meV}.
\end{equation}
At $E_\parallel=100$ meV there are two states. If instead $m_b=m_w$, the depth does not change and there are three. The theorem is thus a statement about $q=0$. The value of 61 meV belongs to the parabolic model. At the loss the total energy is already about 285 meV above the band edge of the well. If the well mass rises with energy as in the next subsection, the 10 nm well keeps its third state at least up to $E_\parallel=150$ meV, with $E_\parallel$ defined as above. For the 12 nm well the parabolic formula gives 329 meV, which is still less trustworthy.

\subsection*{A well mass that rises with energy}

In GaAs and similar semiconductors the conduction-band mass grows with energy above the band edge. A simple model is $m_w(E)=m_w(1+E/E_g)$ in the well, with $m_b$ held constant. Equation~(\ref{eq:asym}) with equal barriers still applies at each energy. Its $k$ increases with $E$. The tangent contains $m_w(E)/k$, which is proportional to
\begin{equation}
\sqrt{\frac{m_w(E)}{E}}=\sqrt{m_w\left(\frac1E+\frac1{E_g}\right)}
\end{equation}
and so decreases, as does $\kappa$. The phase remains monotonic, and the count follows from Eq.~(\ref{eq:count}) with the well mass taken at $E=V_0$. The barrier mass is still absent.

With $E_g=1.5$ eV that mass is $0.067\times1.16=0.078\,m_e$. The third state then enters at 8.98 nm instead of 9.67 nm. In the 12 nm well the levels become 22.9, 88.2 and 183.5 meV: the count stays at three, while the third level drops by 13 meV.

\subsection*{Beside a real quantum well}

The parameters are rough typical values for electrons in GaAs between barriers of Al$_{0.3}$Ga$_{0.7}$As. The energy dependence of the well mass, left out of the basic model, lowers the third level of the 12 nm well by 13 meV, as just seen. A sheet of $10^{11}$ electrons per cm$^2$, spread evenly across the well and neutralized symmetrically from outside, bends the band between centre and edge by $e^2n_sL/8\varepsilon=2.1$ meV, where $n_s$ is the sheet density and $\varepsilon$ is 13 times the vacuum value. The density of the lowest level peaks at the centre and bends the band somewhat more. The Fermi energy of that sheet at low temperature is 3.6 meV, far below the second level.

An electric field breaks the assumption of flat, infinite barriers. In 0.01 MV/cm the potential drops by 6 meV across half the 12 nm well, which leaves a barrier of $\phi=43.5-6.0=37.5$ meV for the third state if its energy at the well centre is held fixed. The tunnelling exponent through the resulting triangle is
\begin{equation}
2\int\kappa\,dz=\frac{4\sqrt{2m_b}\,\phi^{3/2}}{3\hbar e\mathcal E}=14.9 ,
\end{equation}
where $\mathcal E$ is the field. With one attempt per round trip of the well, the escape time in the constant-mass model is of order 70 ns. The rising well mass binds the state 13 meV more deeply, which raises the exponent to about 23 and the escape time to a few tenths of a millisecond. Both estimates assume barriers longer than the triangle, which extends about 38 nm in the first case and 50 nm in the second; thinner barriers can let the electron out sooner. With such thick barriers the state is long-lived against tunnelling, and counting it remains useful. Relaxation to lower levels by phonon emission, not treated here, is usually much faster.

The third state of the 10 nm well is another matter. Its binding of 2.6 meV is below the half-well drop of 5 meV in the same field and a tenth of the thermal energy at 300 K, 26 meV. Its wave function decays over 13 nm, so barriers of comparable thickness do not act as infinite. One monolayer of width, about 0.28 nm, changes $2u_0/\pi$ by 0.058, and the excess over 2 is 0.068; removing two monolayers removes the state. The sensitivity to width belongs largely to the parabolic model: the rising mass moves the threshold a full nanometre away from 10 nm and increases the binding to about 15 meV. The state is still weakly held. That binding remains below the thermal energy at 300 K, and in 0.01 MV/cm the triangle is only about 10 nm long, the exponent is about 2, and the electron escapes in roughly a picosecond.

For spectroscopy, the count and the line positions carry different information. Suppose it is established that a symmetric well of known width has exactly three electron levels. Then $2<2u_0/\pi\le3$. For $L=12$ nm and a constant mass of $0.067\,m_e$, this places $V_0$ between 156 and 351 meV, with no knowledge of the barrier mass. With the rising well mass used above, the range becomes 142 to 293 meV. The positions of the levels narrow the range further, but they depend on $m_b$ as well: between barrier masses of 0.05 and 0.20 the second level moves by 19 meV. One spacing therefore ties $V_0$ to $m_b$ without fixing either. Two spacings can fix both: in the constant-mass model with $L=12$ nm, spacings of 68.2 and 105.2 meV lead back to $V_0\simeq240$ meV and $m_b\simeq0.09\,m_e$. The inversion needs accurate input: an error of 1 meV in the first spacing changes $m_b$ by about 10\%, the same error in the second changes $V_0$ by 5 meV, and an error of one monolayer in the assumed width changes $V_0$ by about 15 meV. The answer is only as good as the model: the rising-mass levels found above have spacings of 65.3 and 95.3 meV, and the constant-mass model would read these as a depth of about 200 meV instead of 240 meV. The number of optical lines between valence and conduction band is not itself $N$, because each such line also involves a hole level and a selection rule.

Numerical values quoted here were computed with a short program.
